**Student:** Wigner's law says that a detachment cross section starts as $k^{2l+1}$. How can a potential that falls as fast as $r^{-4}$ put a logarithm into that?

**Lecturer:** We can get the logarithm from a $3\times3$ determinant. Use atomic units, with electron energy $E=k^2/2$ above threshold. Our model of K⁻ is one bound level, of even parity and zero angular momentum, which absorbs a photon and leaves an excited K atom. By the dipole selection rules, the lowest partial wave is $l=0$ if the atom is left in an odd P state, and $l=1$ for an even S state.

We keep one channel with one $l$, give the atom an isotropic polarisability $a>0$, and replace its interior by a hard wall at $r=R$. Outside, the potential is $-a/(2r^4)$, so

$$u''+\left[k^2-\frac{l(l+1)}{r^2}+\frac{a}{r^4}\right]u=0 .$$

**Student:** Where is the light?

**Lecturer:** In the golden rule, for a weak field. Let the level couple to the continuum at the wall, with a matrix element proportional to $u'(R)$. Let $f$ be the outgoing solution with $|f|\to1$ at large $r$, so that $\mathrm{Im}(f^*f')=k$. The energy-normalised solution that vanishes at the wall, and the cross section, are

$$u=\sqrt{\frac{2}{\pi k}}\;\frac{\mathrm{Im}[f^*(R)f(r)]}{|f(R)|},\qquad \sigma\propto u'(R)^2\propto\frac{k}{|f(R)|^2}.$$

We hold the photon-frequency prefactor at its threshold value. The frequency is linear in $E$, so restoring it multiplies $\sigma$ by $1+O(k^2)$.

**Student:** That still leaves a differential equation. You promised a determinant.

**Lecturer:** Define $\mu=l+\tfrac12$ and $q=k\sqrt a$. Take products of Bessel and Hankel functions as a basis,

$$\phi_n(r)=J_n(\sqrt a/r)\,H^{(1)}_{\nu+n}(kr),$$

with integer $n$ and an index $\nu$ still to be found. Writing $f=\sqrt{\pi kr/2}\,S(r)$ turns the radial equation into $LS=\mu^2S$, where $L=(r\,d/dr)^2+k^2r^2+a/r^2$. Bessel's equation for each factor, with the recurrence relations for the cross term, gives

$$L\phi_n=(\nu+2n)^2\phi_n-q(\phi_{n-1}+\phi_{n+1}).$$

Hence $S=\sum_n d_n\phi_n$ is a solution if

$$\Delta_nd_n=q(d_{n-1}+d_{n+1}),\qquad \Delta_n=(\nu+2n)^2-\mu^2 .$$

This is a chain of sites with hopping $q$. Demanding that $d_n$ decay in both directions fixes $\nu$, and we take the branch that tends to $\mu$ as $q\to0$. With $d_0=1$, $f$ is correctly normalised, because $J_n(\sqrt a/r)\to\delta_{n0}$ at large $r$.

Now keep the three sites $n=-1,0,1$. With $s=\nu^2-\mu^2$,

$$\begin{vmatrix}\Delta_{-1}&-q&0\\-q&\Delta_0&-q\\0&-q&\Delta_1\end{vmatrix}=s\left[(s-4)^2-16\mu^2\right]-2q^2(s+4)=0 .$$

For small $q$ the root we need is

$$s=\frac23\left[4+\rho\cos\frac{\theta+2\pi m}{3}\right],$$

$$\rho^2=16+48\mu^2+6q^2,\qquad \theta=\arccos\frac{576\mu^2+180q^2-64}{\rho^3},$$

with $\rho>0$, $m=1$ for $l=0$ and $m=2$ for $l\ge1$. To lowest order the cubic gives $s=q^2/[2(1-\mu^2)]$, and therefore

$$\nu=\mu-\frac{2q^2}{D}+O(q^4),\qquad D=(2l+3)(2l+1)(2l-1).$$

**Student:** You threw away infinitely many sites. Why should I trust that coefficient?

**Lecturer:** In the full chain, for $n\ge1$,

$$\frac{d_{\pm n}}{d_{\pm(n-1)}}=\frac{q}{\Delta_{\pm n}-q\,d_{\pm(n+1)}/d_{\pm n}},\qquad \Delta_0=q(d_1+d_{-1}).$$

At $\nu=\mu$ we have $\Delta_n=4n(n+\mu)$, which is nonzero for $n\ne0$ because $\mu$ is half an odd integer. So $\nu$ is a power series in $q^2$, and $d_n$ is $q^{|n|}$ times such a series. In particular,

$$s=q^2\left[\frac1{4(1+\mu)}+\frac1{4(1-\mu)}\right]+O(q^4).$$

The outer sites first enter at order $q^4$. Each nearest neighbour contributes at order $q^2$, so dropping either changes the coefficient. Three sites are the smallest chain that gets it right.

**Student:** I still see no logarithm, and $\nu$ is not a cross section.

**Lecturer:** Return to the full sum and split each Hankel function:

$$H^{(1)}_{\nu+n}=\frac{(-1)^nJ_{-\nu-n}-e^{-i\pi\nu}J_{\nu+n}}{i\sin\pi\nu}.$$

Each product $d_nJ_{\pm(\nu+n)}(kR)$ is $k^{\pm\nu}k^{|n|\pm n}$ times a series in $k^2$, and $|n|\pm n$ is even and non-negative. Thus $iS(R)=k^{-\nu}A-e^{-i\pi\nu}k^{\nu}B$, with $A$ and $B$ real power series in $k^2$. Since $\sigma\propto|S(R)|^{-2}$,

$$\sigma\propto\frac{k^{2\nu}}{A^2-2ABk^{2\nu}\cos\pi\nu+B^2k^{4\nu}} .$$

Both $\cos\pi\nu$ and $k^{4\nu}$ are $O(k^2)$. Provided $A(0)\ne0$, we get $\sigma\propto k^{2\nu}[1+O(k^2)]$. Now expand $k^{2\nu}=k^{2l+1}e^{2(\nu-\mu)\ln k}$:

$$\boxed{\sigma\propto k^{2l+1}\left[1-\frac{4ak^2\ln k}{(2l+3)(2l+1)(2l-1)}+O(k^2)\right]}$$

This is O'Malley's law. The logarithm comes from the second-order shift of the index in the three-site chain.

**Student:** Doesn't it depend on your artificial wall? And what if $A(0)$ vanishes?

**Lecturer:** Replace the wall by a real, bounded, energy-independent potential inside $R$, and spread the source over that region. The regular interior solution $\chi$, normalised at the origin independently of $k$, is a power series in $k^2$, and so is its overlap with the source. The Wronskian $\chi f'-\chi'f$ at $R$ replaces $f(R)$ and splits in the same way. The boxed law survives if that overlap and the new $A$ are nonzero at threshold.

For the wall we can locate the exception. As $k\to0$, $S$ becomes a multiple of the zero-energy solution $J_\mu(\sqrt a/r)$. The $n=0$ term fixes the multiple at $r\gg\sqrt a$, so

$$|S(R)|\simeq N=\frac{\Gamma(\mu)\Gamma(\mu+1)}{\pi}\left(\frac4q\right)^{\mu}\left|J_\mu(\sqrt a/R)\right| .$$

Thus $A(0)=0$ means $J_\mu(\sqrt a/R)=0$, a state at zero energy, which we exclude. The ratio of the cross section to Wigner's law is then $W=N^2/|S(R)|^2$.

**Student:** And the logarithm of a wave number? In which unit?

**Lecturer:** Changing the unit adds a constant to $\ln k$, which goes into the $O(k^2)$ term. Choosing the length $\sqrt a$ gives

$$W=1-\frac{4}{D}q^2\ln q+bq^2+o(q^2),$$

where $b$ is a function of $l$ and $\sqrt a/R$. For $q<1$ the logarithmic term lowers the s wave, where $D=-3$, and raises the p wave, where $D=15$.

**Student:** Show me numbers.

**Lecturer:** Assume $a=$ 1600 and $R=$ 20 in atomic units. The results belong to this model and are not data for potassium. The long chain keeps $|n|\le10$, and $W$ comes from its sum $S$.

| $l$ | $q$ | $E$ (meV) | $(\nu-\mu)/q^2$, three sites | $(\nu-\mu)/q^2$, long chain | $W-1$ | $-4q^2\ln q/D$ |
|---|---|---|---|---|---|---|
| 0 | 0.01 | 8.50 × 10⁻⁴ | 0.66666 | 0.66667 | −7.01 × 10⁻⁴ | −6.14 × 10⁻⁴ |
| 0 | 0.05 | 0.0213 | 0.66658 | 0.66663 | −0.0119 | −0.00999 |
| 0 | 0.2 | 0.340 | 0.66591 | 0.66685 | −0.104 | −0.0858 |
| 1 | 0.01 | 8.50 × 10⁻⁴ | −0.13333 | −0.13333 | 1.02 × 10⁻⁴ | 1.23 × 10⁻⁴ |
| 1 | 0.05 | 0.0213 | −0.13337 | −0.13332 | 0.00148 | 0.00200 |
| 1 | 0.2 | 0.340 | −0.13390 | −0.13306 | 0.00878 | 0.0172 |

The two index shifts agree within one per cent in every row. As $q$ falls they approach $-2/D$, which is $2/3$ for the s wave and $-2/15$ for the p wave.

**Student:** But the last two columns disagree.

**Lecturer:** The last one omits $bq^2$, whose ratio to the logarithmic term falls as slowly as $1/|\ln q|$. To separate them, take the slope of $(W-1)/q^2$ against $\ln q$, which removes $b$. Between $q=$ 0.0001 and 0.001, the long chain gives 1.334 for $l=0$ and −0.2667 for $l=1$. The general law predicts $4/3$ and $-4/15$. At the smaller $q$, the offsets give $b\approx$ −0.887 and −0.209, respectively.

**Student:** So is Wigner's exponent wrong?

**Lecturer:** It stays $2l+1$, since $W\to1$ at threshold. What the polarisability restricts is the range of the pure power law. For the corrections to be small we need $q\ll1$ with $ak^2|\ln(k\sqrt a)|\ll1$, and also $|b|q^2\ll1$.

In our model the logarithmic term first reaches 1% at $q=$ 0.0500 for the s wave and at $q=$ 0.137 for the p wave. These are energies of 0.0213 meV and 0.161 meV above threshold. Those values of $q$ do not depend on $a$, and $E=q^2/(2a)$, so an excited state ten times as polarisable reaches the same logarithmic correction at one tenth of the energy.